# Complex branch points and high-order cumulants of a one-channel conductor: a numerical check

```python
# Result under test: for one channel of transmission T the generating function
#   S(chi) = N ln g(chi),  g = 1 + T (exp(chi) - 1),
# has branch points chi_k = L + i (2k+1) pi, L = ln((1-T)/T), and its cumulants obey
#   C_m ~ -2 N (m-1)! cos(m theta) / rho^m,   L + i pi = rho exp(i theta).
# N: number of attempts e V t / h;  c_m = C_m / N: cumulant per attempt.
# Envelope per attempt: 2 (m-1)! / rho^m.
from fractions import Fraction
from math import comb
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import expit

mp.mp.dps = 50


def cumulants_from_moments(moments):
    """moments[j] = <n^j>, moments[0] = 1; returns list with kappa[m]."""
    kappa = [0]
    for n in range(1, len(moments)):
        mixed = sum(comb(n - 1, k - 1) * kappa[k] * moments[n - k]
                    for k in range(1, n))
        kappa.append(moments[n] - mixed)
    return kappa


def attempt_cumulants(trans, max_order):
    """One attempt: n is 0 or 1, so every raw moment equals trans."""
    return cumulants_from_moments([1] + [trans] * max_order)


def to_mp(x):
    return mp.mpf(x.numerator) / x.denominator


def geometry(trans):
    shift = mp.log((1 - trans) / trans)
    point = mp.mpc(shift, mp.pi)
    return shift, abs(point), mp.arg(point)


def envelope(order, rho):
    return 2 * mp.factorial(order - 1) / rho**order


def pair_prediction(order, rho, theta):
    return -envelope(order, rho) * mp.cos(order * theta)


def error_bound(order, shift, rho):
    rho_next = mp.sqrt(shift**2 + 9 * mp.pi**2)
    return (rho / rho_next)**order * (
        1 + rho_next**2 / (6 * mp.pi**2 * (order - 2)))


def contour_cumulants(func, max_order, radius=2.5, points=160):
    """Derivatives at zero from Cauchy's integral on a circle."""
    units = [mp.expjpi(mp.mpf(2 * j) / points) for j in range(points)]
    values = [func(radius * u) for u in units]
    result = [mp.mpf(0)]
    for m in range(1, max_order + 1):
        total = sum(values[j] * mp.conj(units[(j * m) % points])
                    for j in range(points))
        result.append(mp.re(total) / points * mp.factorial(m) / mp.mpf(radius)**m)
    return result


# ---------- exact cumulants ----------
T_frac = Fraction(1, 5)
T = to_mp(T_frac)
top = 100
exact_frac = attempt_cumulants(T_frac, top)
exact = [mp.mpf(0)] + [to_mp(c) for c in exact_frac[1:]]
shift, rho, theta = geometry(T)

# Four attempts, counted explicitly, must give four times the cumulants.
prob = [comb(4, n) * T_frac**n * (1 - T_frac)**(4 - n) for n in range(5)]
moments4 = [sum(p * n**j for n, p in enumerate(prob)) for j in range(9)]
assert cumulants_from_moments(moments4)[1:] == [4 * c for c in exact_frac[1:9]]

ideal = contour_cumulants(lambda x: mp.log(1 + T * (mp.exp(x) - 1)), 20)
for m in range(1, 21):
    assert abs(ideal[m] - exact[m]) < mp.mpf(10)**-10 * envelope(m, rho)


# ---------- branch points: winding numbers and root search ----------
def winding(center, radius):
    angle = np.linspace(0, 2 * np.pi, 8001)
    g = 1 + float(T) * (np.exp(center + radius * np.exp(1j * angle)) - 1)
    phase = np.unwrap(np.angle(g))
    return int(round((phase[-1] - phase[0]) / (2 * np.pi)))


zeros_inside = winding(0, 0.98 * float(rho))
zeros_beyond = winding(0, 1.02 * float(rho))
assert zeros_inside == 0 and zeros_beyond == 2
root = mp.findroot(lambda x: 1 + T * (mp.exp(x) - 1), mp.mpc(1, 3))
assert abs(root - mp.mpc(shift, mp.pi)) < mp.mpf(10)**-20
assert winding(complex(root), 1.0) == 1

# ---------- sum over all branch points ----------
pairs = float(shift) + 1j * np.pi * (2 * np.arange(20000) + 1)
for m in range(1, 13):
    total = -2 * float(mp.factorial(m - 1)) * np.sum((pairs**(-m)).real)
    if m == 1:
        total += 0.5
    # orders 1 and 2 have a truncation tail of a few 1e-6
    tolerance = 1e-5 if m < 3 else 1e-9 * float(envelope(m, rho))
    assert abs(total - float(exact[m])) < tolerance

# ---------- error bound and signs for several transmissions ----------
onsets = []
for tf in (Fraction(1, 100), Fraction(1, 20), Fraction(1, 5),
           Fraction(1, 2), Fraction(9, 10)):
    c = attempt_cumulants(tf, 40)
    s, r, th = geometry(to_mp(tf))
    for m in range(3, 41):
        value, guess = to_mp(c[m]), pair_prediction(m, r, th)
        bound = error_bound(m, s, r)
        assert abs(value - guess) <= bound * envelope(m, r)
        if abs(mp.cos(m * th)) > bound:
            assert mp.sign(value) == mp.sign(guess)
    onset = next(m for m in range(3, 200) if error_bound(m, s, r) < 0.01)
    onsets.append((float(tf), float(r), float(mp.degrees(th)), onset))
half = attempt_cumulants(Fraction(1, 2), 30)
assert all(half[m] == 0 for m in range(3, 31, 2))
assert all(half[m] * (-1)**(m // 2 + 1) > 0 for m in range(2, 31, 2))
mirror = attempt_cumulants(1 - T_frac, 30)
assert all(mirror[m] == (-1)**m * exact_frac[m] for m in range(2, 31))

wrong_signs = [m for m in range(1, top + 1)
               if mp.sign(exact[m]) != mp.sign(pair_prediction(m, rho, theta))]
changes = sum(exact[m] * exact[m + 1] < 0 for m in range(2, top))
expected_changes = float((top - 2) * theta / mp.pi)
assert abs(changes - expected_changes) <= 1

# ---------- recover the branch point from four cumulants ----------
a = [exact[m] / mp.factorial(m - 1) for m in (9, 10, 11, 12)]
det = a[0] * a[2] - a[1]**2
p = (a[0] * a[3] - a[1] * a[2]) / det
q = (a[1] * a[3] - a[2]**2) / det
rho_fit = 1 / mp.sqrt(q)
theta_fit = mp.acos(p * rho_fit / 2)
T_fit = 1 / (1 + mp.exp(rho_fit * mp.cos(theta_fit)))
assert abs(rho_fit - rho) < 1e-2 and abs(T_fit - T) < 1e-2

# ---------- device numbers and neglected effects ----------
bias, duration, temperature, curvature_meV = 50e-6, 1e-6, 0.010, 2.0
attempts = const.e * bias * duration / const.h
v = const.e * bias / (const.k * temperature)


def thermal_cgf(x, ratio):
    z = T * mp.cosh(ratio / 2 + x) + (1 - T) * mp.cosh(mp.mpf(ratio) / 2)
    return (mp.acosh(z)**2 - mp.mpf(ratio)**2 / 4) / ratio


def energy_integral(x, ratio):
    e = np.arange(-ratio / 2 - 45, ratio / 2 + 45, 0.02)
    left, right = expit(ratio / 2 - e), expit(-ratio / 2 - e)
    left_empty, right_empty = expit(e - ratio / 2), expit(e + ratio / 2)
    arg = (1 + float(T) * left * right_empty * (np.exp(x) - 1)
           + float(T) * right * left_empty * (np.exp(-x) - 1))
    return np.sum(np.log(arg)) * 0.02 / ratio


for ratio in (6.0, v):
    for x in (0.7 + 0j, -0.4 + 1.0j):
        assert abs(complex(thermal_cgf(x, ratio)) - energy_integral(x, ratio)) < 1e-9
log_g = mp.log(1 + T * (mp.exp(mp.mpf('0.7')) - 1))
assert abs(thermal_cgf(mp.mpf('0.7'), v) - log_g - log_g**2 / v) < 1e-10
warm = contour_cumulants(lambda x: thermal_cgf(x, v), 20)

# Parabolic barrier: L is linear in energy; average over the bias window.
width = 2 * np.pi * bias * 1e3 / curvature_meV
nodes, weights = np.polynomial.legendre.leggauss(16)
averaged = [mp.mpf(0)] * 21
for node, weight in zip(nodes, weights):
    local_T = 1 / (1 + mp.exp(shift + width * node / 2))
    local_c = attempt_cumulants(local_T, 20)
    averaged = [u + weight / 2 * w for u, w in zip(averaged, local_c)]
low = attempt_cumulants(1 / (1 + mp.exp(shift - width / 2)), 20)
high = attempt_cumulants(1 / (1 + mp.exp(shift + width / 2)), 20)
for m in range(2, 21):
    ends = (low[m - 1] - high[m - 1]) / width
    assert abs(averaged[m] - ends) < 1e-9 * envelope(m, rho)

# ---------- output ----------
print(f"transmission T = {float(T):.3f}")
print(f"bias = {bias*1e6:.1f} uV, counting time = {duration*1e6:.1f} us")
print(f"attempts N = {attempts:.1f}")
print(f"nearest branch points: {float(shift):.5f} +/- i {float(mp.pi):.5f}")
print(f"rho = {float(rho):.5f}, theta = {float(mp.degrees(theta)):.3f} deg")
rho_next = mp.sqrt(shift**2 + 9 * mp.pi**2)
print(f"next pair: modulus = {float(rho_next):.5f}, ratio = {float(rho/rho_next):.5f}")
print(f"zeros of g within 0.98 rho: {zeros_inside}, within 1.02 rho: {zeros_beyond}")
print("m | exact c_m | nearest pair | |error|/envelope")
for m in list(range(1, 13)) + [16, 20]:
    guess = pair_prediction(m, rho, theta)
    err = abs(exact[m] - guess) / envelope(m, rho)
    print(f"{m:2d} | {float(exact[m]):.6e} | {float(guess):.6e} | {float(err):.2e}")
print(f"total cumulant C_20 = {float(attempts*exact[20]):.4e}")
print("signs of exact c_m, m=1..24:  "
      + "".join("+" if exact[m] > 0 else "-" for m in range(1, 25)))
print("signs of nearest pair, same:  "
      + "".join("+" if pair_prediction(m, rho, theta) > 0 else "-"
                for m in range(1, 25)))
print(f"orders up to {top} with wrong predicted sign: {wrong_signs}")
print(f"sign changes from m=2 to {top}: {changes}, mean law: {expected_changes:.2f}")
print(f"from c_9..c_12: rho = {float(rho_fit):.6f}, "
      f"theta = {float(mp.degrees(theta_fit)):.4f} deg, T = {float(T_fit):.6f}")
print("T | rho | theta (deg) | first m with error bound below 1% of envelope")
for t_value, r_value, angle_value, onset in onsets:
    print(f"{t_value:.2f} | {r_value:.4f} | {angle_value:.2f} | {onset}")
print(f"electron temperature = {temperature*1e3:.1f} mK, eV/kT = {v:.2f}")
print(f"barrier curvature energy = {curvature_meV:.1f} meV, spread of L = {width:.4f}")
T_low = float(1 / (1 + mp.exp(shift + width / 2)))
T_high = float(1 / (1 + mp.exp(shift - width / 2)))
print(f"transmission across bias window: {T_low:.4f} to {T_high:.4f}")
print("m | thermal shift | energy-dependence shift (% of envelope)")
for m in (2, 3, 6, 10, 16, 20):
    env = envelope(m, rho)
    print(f"{m:2d} | {float(100*(warm[m]-exact[m])/env):+.3f} | "
          f"{float(100*(averaged[m]-exact[m])/env):+.3f}")
print(f"rough counting-window end effect ln(N)/N = {np.log(attempts)/attempts:.2e}")
print("finished without a failed check")
```

Output:

```
transmission T = 0.200
bias = 50.0 uV, counting time = 1.0 us
attempts N = 12089.9
nearest branch points: 1.38629 +/- i 3.14159
rho = 3.43386, theta = 66.190 deg
next pair: modulus = 9.52619, ratio = 0.36047
zeros of g within 0.98 rho: 0, within 1.02 rho: 2
m | exact c_m | nearest pair | |error|/envelope
 1 | 2.000000e-01 | -2.351362e-01 | 7.47e-01
 2 | 1.600000e-01 | 1.143259e-01 | 2.69e-01
 3 | 9.600000e-02 | 9.364691e-02 | 2.38e-02
 4 | 6.400000e-03 | 7.885209e-03 | 1.72e-02
 5 | -8.832000e-02 | -8.788707e-02 | 4.31e-03
 6 | -1.164800e-01 | -1.167016e-01 | 1.51e-03
 7 | 5.913600e-02 | 5.895968e-02 | 6.89e-04
 8 | 5.126656e-01 | 5.127260e-01 | 1.16e-04
 9 | 6.843494e-01 | 6.844712e-01 | 1.00e-04
10 | -1.682266e+00 | -1.682280e+00 | 4.24e-06
11 | -9.179867e+00 | -9.179991e+00 | 1.34e-05
12 | -8.050321e+00 | -8.050346e+00 | 8.64e-07
16 | -6.535023e+03 | -6.535024e+03 | 5.63e-08
20 | 2.068003e+06 | 2.068003e+06 | 1.34e-09
total cumulant C_20 = 2.5002e+10
signs of exact c_m, m=1..24:  ++++--+++---++---+++---+
signs of nearest pair, same:  -+++--+++---++---+++---+
orders up to 100 with wrong predicted sign: [1]
sign changes from m=2 to 100: 36, mean law: 36.04
from c_9..c_12: rho = 3.433686, theta = 66.1889 deg, T = 0.200006
T | rho | theta (deg) | first m with error bound below 1% of envelope
0.01 | 5.5664 | 34.36 | 8
0.05 | 4.3057 | 46.86 | 6
0.20 | 3.4339 | 66.19 | 5
0.50 | 3.1416 | 90.00 | 5
0.90 | 3.8337 | 124.97 | 6
electron temperature = 10.0 mK, eV/kT = 58.02
barrier curvature energy = 2.0 meV, spread of L = 0.1571
transmission across bias window: 0.1877 to 0.2129
m | thermal shift | energy-dependence shift (% of envelope)
 2 | +0.813 | +0.004
 3 | +3.350 | -0.092
 6 | +0.036 | +0.360
10 | +7.110 | -0.256
16 | +8.848 | +0.875
20 | +0.025 | -3.476
rough counting-window end effect ln(N)/N = 7.78e-04
finished without a failed check
```
